\section*{Rotation of Closed Shells and Off-Diagonal Multipliers in Hartree-Fock Theory}

\section{Definitions and conventions}

Hartree atomic units are used, with a fixed point nucleus of charge $Z$ and no relativistic terms. A spin-orbital is
\begin{equation}
\phi_{im\sigma}=\frac{P_i(r)}{r}\,Y_{lm}(\Omega)\,\chi_\sigma ,\qquad
\langle i|j\rangle\equiv\int_0^\infty P_iP_j\,dr=\delta_{ij},
\label{orb}
\end{equation}
with real $P_i$. The index $i=1,2$ labels two shells with the same $l$. A filled shell holds $N=4l+2$ electrons. The one-electron operator and the Slater integrals are
\begin{align}
h&=-\frac12\frac{d^2}{dr^2}+\frac{l(l+1)}{2r^2}-\frac Zr,\qquad
h_{ij}=\langle i|h|j\rangle,\quad I_i=h_{ii},\label{h}\\
R^k(ab,cd)&=\int_0^\infty\!\!\int_0^\infty P_a(r)P_b(r)\,
\frac{r_<^k}{r_>^{k+1}}\,P_c(r')P_d(r')\,dr\,dr'.\label{R}
\end{align}
Each pair of labels in $R^k$ thus belongs to one electron coordinate. The direct and exchange integrals are $F^k(ij)=R^k(ii,jj)$ and $G^k(ij)=R^k(ij,ij)$.

The rotation to be studied is
\begin{equation}
P_i'=\sum_jU_{ij}P_j,\qquad
U=\begin{pmatrix}\cos\theta&\sin\theta\\-\sin\theta&\cos\theta\end{pmatrix}.
\label{rot}
\end{equation}
It preserves orthonormality because $UU^{T}=1$. Equal $l$ matters here: the two functions then multiply the same $Y_{lm}$, and their combination is again a radial function times $Y_{lm}$.

\section{Two filled shells}

\subsection{Invariance of the wave function}

For one pair $(m,\sigma)$, write $\phi_1\wedge\phi_2$ for the antisymmetrized product, so that $\phi_i\wedge\phi_i=0$ and $\phi_2\wedge\phi_1=-\phi_1\wedge\phi_2$. With $c=\cos\theta$ and $s=\sin\theta$,
\begin{equation}
\phi_1'\wedge\phi_2'=(c\phi_1+s\phi_2)\wedge(-s\phi_1+c\phi_2)
=c^2\,\phi_1\wedge\phi_2-s^2\,\phi_2\wedge\phi_1
=\phi_1\wedge\phi_2 .
\label{wedge}
\end{equation}
When both shells are filled, every one of the $N$ pairs $(m,\sigma)$ contains both functions. The determinant is therefore multiplied by $1^N=1$. Electrons in other shells do not enter \eqref{wedge}; the result also holds for a sum of determinants, provided that each contains both filled shells. Since the wave function is unchanged, so is its energy, for every $\theta$ and for any orthonormal $P_1,P_2$. They need not solve the Hartree-Fock equations.

\subsection{Invariance seen in the energy}

Let the atom consist of the two filled shells, and define
\begin{equation}
\rho(r,r')=\sum_{i=1}^2P_i(r)P_i(r').
\label{rho}
\end{equation}
Under \eqref{rot} it becomes $\sum_{jk}(U^TU)_{jk}P_j(r)P_k(r')=\rho(r,r')$.

The direct energy follows from $\sum_m|Y_{lm}|^2=(2l+1)/4\pi$. The charge density is spherical, so the $k=0$ multipole alone survives, with radial density $N\rho(r,r)$. For exchange, electrons of equal spin contribute. The addition theorem gives $\sum_mY_{lm}(\Omega)Y_{lm}^*(\Omega')=(2l+1)P_l(\cos\gamma)/4\pi$, where $P_l(x)$ with argument $x$ is a Legendre polynomial and $\gamma$ is the angle between the directions. The angular factor of multipole $k$ is
\begin{align}
\left(\frac{2l+1}{4\pi}\right)^2\!\!\int\!\!\int
P_l(\cos\gamma)^2P_k(\cos\gamma)\,d\Omega\,d\Omega'
&=\frac{(2l+1)^2}{16\pi^2}\,(4\pi)(2\pi)\int_{-1}^1P_l^2P_k\,dx\notag\\
&=(2l+1)^2A_k,\label{ang}
\end{align}
where
\begin{equation}
A_k=\frac12\int_{-1}^1P_l(x)^2P_k(x)\,dx
=\begin{pmatrix}l&k&l\\0&0&0\end{pmatrix}^2 .
\end{equation}
The exchange energy has a factor $-\frac12$ for double counting, a factor 2 for the two spins, and $(2l+1)^2=N^2/4$. Since $\sum_{ij}R^k(ij,ij)$ is the double integral of $\rho(r,r')^2$ with the multipole kernel,
\begin{align}
E={}&N\sum_iI_i+\frac{N^2}{2}\int\!\!\int
\frac{\rho(r,r)\rho(r',r')}{r_>}\,dr\,dr'\notag\\
&-\frac{N^2}{4}\sum_kA_k\int\!\!\int\rho(r,r')^2
\frac{r_<^k}{r_>^{k+1}}\,dr\,dr'.
\label{Erho}
\end{align}
The sum $\sum_iI_i$ is the trace of $h$ over the two-dimensional space spanned by $P_1,P_2$, and is invariant too. Individual Slater integrals do change with $\theta$; their combination in \eqref{Erho} does not.

\subsection{The radial equations and the free multiplier}

Vary $P_i$ in \eqref{Erho}. Each symmetric appearance of $P_i$ gives two equal terms, and
\begin{equation}
\delta E=2N\int\delta P_i\,FP_i\,dr,
\label{dE}
\end{equation}
with
\begin{align}
(Ff)(r)={}&hf(r)+N\int\frac{\rho(r',r')}{r_>}\,dr'\,f(r)\notag\\
&-\frac N2\sum_kA_k\int\rho(r,r')
\frac{r_<^k}{r_>^{k+1}}f(r')\,dr'.
\label{F}
\end{align}
The factors are traced as follows. The direct term of \eqref{Erho} is quadratic in $\rho$, so its variation carries $N^2$, and $\delta\rho(r,r)=2P_i\delta P_i$ gives $2N^2=2N\cdot N$. The exchange term similarly gives $-\frac{N^2}{4}\cdot2\cdot2=2N(-\frac N2)$.

To keep the functions orthonormal, subtract $N\sum_{ij}\varepsilon_{ij}(\langle i|j\rangle-\delta_{ij})$ from $E$, with $\varepsilon_{ij}=\varepsilon_{ji}$. Its variation with respect to $P_i$ is $2N\sum_j\varepsilon_{ij}\int\delta P_iP_j\,dr$. Hence
\begin{equation}
FP_i=\sum_j\varepsilon_{ij}P_j,\qquad
\varepsilon_{ij}=\langle j|F|i\rangle .
\label{HF}
\end{equation}
Both shells have the same $F$, and $F$ depends on the functions through the invariant $\rho$. Acting on the rotated functions therefore gives
\begin{equation}
FP_i'=\sum_{jk}U_{ij}\varepsilon_{jk}P_k
=\sum_n\varepsilon'_{in}P_n',\qquad
\varepsilon'=U\varepsilon U^T,
\label{eprime}
\end{equation}
where $P_k=\sum_nU_{nk}P_n'$ was used. Multiplying out the matrices,
\begin{align}
\varepsilon'_{12}&=-cs\,\varepsilon_{11}+c^2\varepsilon_{12}
-s^2\varepsilon_{12}+cs\,\varepsilon_{22}\notag\\
&=\varepsilon_{12}\cos2\theta
-\tfrac12(\varepsilon_{11}-\varepsilon_{22})\sin2\theta .
\label{e12}
\end{align}
The multiplier vanishes for
\begin{equation}
\tan2\theta=\frac{2\varepsilon_{12}}{\varepsilon_{11}-\varepsilon_{22}},
\label{angle}
\end{equation}
or for $\theta=45^\circ$ if $\varepsilon_{11}=\varepsilon_{22}$. Zeroing the multiplier is thus a choice of functions within a fixed two-dimensional space. It does not mean that the multiplier of an arbitrary solution was zero.

The same freedom appears in the stationarity conditions. From \eqref{rot}, $dP_1/d\theta=P_2$ and $dP_2/d\theta=-P_1$ at $\theta=0$. Equation \eqref{dE} gives
\begin{equation}
\left.\frac{dE}{d\theta}\right|_0
=2N\langle2|F|1\rangle-2N\langle1|F|2\rangle=0
\label{identity}
\end{equation}
by the symmetry of $F$. This is an identity, not an equation for the functions, so it places no condition on $\varepsilon_{12}$.

\section{The configuration $1s^22s$}

\subsection{Two different operators}

Now let $1$ denote $1s$ and $2$ denote $2s$. The determinant contains $1s\alpha$, $1s\beta$ and $2s\alpha$, and the two $1s$ electrons are required to share one radial function. The opposite-spin $1s$ pair gives $F^0(11)$. The $2s$ electron repels both $1s$ electrons and has exchange with the one of parallel spin:
\begin{equation}
E=2I_1+I_2+F^0(11)+2F^0(12)-G^0(12).
\label{ELi}
\end{equation}
Define the radial operators
\begin{equation}
J_if(r)=f(r)\int\frac{P_i(r')^2}{r_>}dr',\qquad
K_if(r)=P_i(r)\int\frac{P_i(r')f(r')}{r_>}dr'.
\label{JK}
\end{equation}
Varying $P_1$ in \eqref{ELi} gives $4\int\delta P_1(h+J_1+J_2-\frac12K_2)P_1\,dr$. Varying $P_2$ gives $2\int\delta P_2(h+2J_1-K_1)P_2\,dr$. Because $J_1P_1=K_1P_1$, the term $J_1P_1$ can be written $(2J_1-K_1)P_1$. The two operators may then be taken as
\begin{equation}
F_1=h+2J_1-K_1+J_2-\tfrac12K_2,\qquad
F_2=h+2J_1-K_1 .
\label{F12}
\end{equation}
The constraint terms to subtract are $2\varepsilon_{11}(\langle1|1\rangle-1)$, $\varepsilon_{22}(\langle2|2\rangle-1)$ and $2\lambda\langle1|2\rangle$. Division by 4 in the first equation and by 2 in the second yields
\begin{equation}
F_1P_1=\varepsilon_{11}P_1+\tfrac12\lambda P_2,\qquad
F_2P_2=\varepsilon_{22}P_2+\lambda P_1 .
\label{LiHF}
\end{equation}
In the notation $\varepsilon_{12}=\lambda/2$, $\varepsilon_{21}=\lambda$, the multiplier matrix is no longer symmetric; its asymmetry reflects the occupations 2 and 1.

\subsection{The value of the multiplier}

Project the first equation of \eqref{LiHF} on $P_2$ and the second on $P_1$. The matrix elements needed are $\langle2|2J_1-K_1|1\rangle=R^0(11,12)$ and $\langle2|J_2|1\rangle=\langle2|K_2|1\rangle=R^0(12,22)$. Therefore
\begin{align}
\lambda&=2\langle2|F_1|1\rangle
=2h_{12}+2R^0(11,12)+R^0(12,22),\label{lam1}\\
\lambda&=\langle1|F_2|2\rangle=h_{12}+R^0(11,12).\label{lam2}
\end{align}
Subtracting \eqref{lam2} from \eqref{lam1} gives
\begin{equation}
h_{12}+R^0(11,12)+R^0(12,22)=0,
\label{brill}
\end{equation}
and inserting this in \eqref{lam2} gives
\begin{equation}
\boxed{\lambda=-R^0(1s2s,2s2s).}
\label{lambda}
\end{equation}
Unlike \eqref{identity}, equation \eqref{brill} is a real condition on the functions. Provided that the elements $f_{11}$ and $f_{22}$ in \eqref{sin2} below differ, as they do for Li, it fixes the orientation of $P_1,P_2$ in their common space, up to signs and the interchange of the two functions by a $90^\circ$ rotation, which gives a different determinant. No energy-preserving continuous rotation is left with which to remove $\lambda$. Reversing the sign of $P_2$ reverses the sign of $\lambda$ but cannot make it vanish.

Could the integral in \eqref{lambda} be zero? Let $V_{22}(r)=\int P_2(r')^2/r_>\,dr'$. With $Q(r)=\int_0^rP_2^2\,dr'$, one has $V_{22}=Q/r+\int_r^\infty P_2^2/r'\,dr'$ and hence
\begin{equation}
\frac{dV_{22}}{dr}=\frac{P_2^2}{r}-\frac{Q}{r^2}-\frac{P_2^2}{r}
=-\frac{Q}{r^2}<0 .
\label{V}
\end{equation}
Orthogonality allows a constant to be subtracted from the potential:
\begin{equation}
R^0(12,22)=\int P_1P_2\,[V_{22}(r)-V_{22}(r_0)]\,dr .
\label{sign}
\end{equation}
Suppose that $P_1P_2$ changes sign once, at the $2s$ node $r_0$, and is positive inside it. The bracket changes from positive to negative at the same point. The integrand is then nonnegative throughout, and the integral is strictly positive. If $P_1P_2$ has further sign changes, this argument alone is insufficient and the integral must be evaluated.

Equation \eqref{sign} also gives the limit of separated shells. If $V_{22}$ is nearly constant wherever $P_1P_2$ is appreciable, the integral tends to zero, and so does $\lambda$.

\subsection{Finite rotations}

For the same two functions, the energy of $1s^22s^2$ is
\begin{equation}
E_c=2I_1+2I_2+F^0(11)+F^0(22)+4F^0(12)-2G^0(12).
\label{EBe}
\end{equation}
Subtracting \eqref{ELi} leaves
\begin{equation}
E_c-E=I_2+F^0(22)+2F^0(12)-G^0(12)=\langle2|F_c|2\rangle,
\label{difference}
\end{equation}
with $F_c=h+2J_1+2J_2-K_1-K_2$. Both $E_c$ and $F_c$ are invariant under rotation, but the function $P_2$ in the last matrix element is not. Let $f_{ij}=\langle i|F_c|j\rangle$ at $\theta=0$. Since $P_2'=-sP_1+cP_2$,
\begin{align}
E(\theta)-E(0)&=f_{22}-(s^2f_{11}+c^2f_{22}-2sc\,f_{12})\notag\\
&=(f_{22}-f_{11})\sin^2\theta+f_{12}\sin2\theta .
\label{Etheta}
\end{align}
The element $f_{12}=h_{12}+R^0(11,12)+R^0(12,22)$ vanishes at the stationary point by \eqref{brill}, leaving
\begin{equation}
E(\theta)-E(0)=(f_{22}-f_{11})\sin^2\theta .
\label{sin2}
\end{equation}
At $90^\circ$ the functions have exchanged roles, and the energy is that of $1s\,2s^2$ built from the unrelaxed functions.

\subsection{What happens if the multiplier is dropped}

Setting $\lambda=0$ by decree gives $F_1P_1=\varepsilon_1P_1$ and $F_2P_2=\varepsilon_2P_2$. These are eigenfunctions of different operators, so orthogonality does not follow. Take normalized solutions with overlap $S=\langle1|2\rangle$. Projecting each equation on the other function and subtracting,
\begin{equation}
(\varepsilon_1-\varepsilon_2)S=\langle2|F_1-F_2|1\rangle
=\langle2|J_2-\tfrac12K_2|1\rangle=\tfrac12R^0(12,22),
\label{overlap}
\end{equation}
where the integral is evaluated with the new functions. Orthogonal solutions would require it to vanish. For $S\neq0$, expression \eqref{ELi} is not the expectation value of the energy. One may orthogonalize $P_2$ to $P_1$ and normalize it without changing the determinant, apart from a factor, because $1s\alpha$ is already occupied. The energy can then be evaluated from \eqref{ELi}.

\subsection{The origin of the failure}

The three-electron determinant retains some freedom. By \eqref{wedge}, rotating $1s\alpha$ with $2s\alpha$ leaves it unchanged. But the spin-up $1s$ function then differs from the spin-down one, which has no occupied partner to rotate with. Requiring a shared $1s$ function forbids this rotation. Rotating the shared function instead changes the spin-down orbital, and with it the wave function.

Unequal occupation is not by itself the criterion. In $1s2s\,{}^3S$ with both spins up, \eqref{wedge} applies and the energy is invariant. In $1s2s\,{}^1S$ the occupations are also equal, but the spatial function is symmetric and transforms as
\begin{equation}
\begin{aligned}
P_1'(r)P_2'(r')+P_2'(r)P_1'(r')={}&
\cos2\theta\,[P_1(r)P_2(r')+P_2(r)P_1(r')]\\
&-\sin2\theta\,[P_1(r)P_1(r')-P_2(r)P_2(r')].
\end{aligned}
\label{singlet}
\end{equation}
The rotation mixes in $1s^2$ and $2s^2$, so it changes the state.

\section{Worked example: beryllium and lithium}

Both atoms are treated at restricted Hartree-Fock level in a basis of eight Slater functions, without correlation or relativity. The total energies are $-14.57295$ hartree for Be and $-7.43269$ hartree for Li. Separate Gaussian-basis calculations give $-14.57300$ and $-7.43272$ hartree; the differences measure disagreement between finite bases, not errors relative to experiment.

For Be, start from functions with $\varepsilon_{12}=0$ and rotate by $30^\circ$. With both functions taken positive near the nucleus, the integral $G^0(12)$ grows from 0.0254 to 0.2366 hartree; with the opposite relative sign, equivalent to rotating by $-30^\circ$, it grows to 0.3965 hartree at the same total energy. Grouping the terms of \eqref{EBe} as one-electron, $F^0(11)+F^0(22)$, $4F^0(12)$ and $-2G^0(12)$, the energies before and after are, in hartree,
\begin{align*}
-19.0617+2.6161+1.9234-0.0507&=-14.5729,\\
-19.0617+2.1936+2.7684-0.4732&=-14.5729 .
\end{align*}
The rotation creates the multiplier predicted by \eqref{e12},
\begin{equation*}
\varepsilon'_{12}=\tfrac12(-0.3093+4.7328)\sin60^\circ=1.9154\ \text{hartree}.
\end{equation*}
Equation \eqref{angle} then gives $\tan2\theta=3.8308/(-3.6269+1.4152)=-1.732$, that is, $\theta=-30^\circ$, which undoes the rotation. A multiplier of almost 2 hartree has thus appeared and disappeared at constant energy. In larger bases some of these Be quantities move by one or two units in the fourth decimal (for example $\varepsilon_{11}=-4.7327$ and $4F^0(12)=1.9236$ hartree before rotation), while $\varepsilon'_{12}$ stays at 1.9154 hartree.

For Li, energy derivatives with respect to either function give $\lambda=-0.002875$ hartree. The separately evaluated Slater integral is $R^0(12,22)=0.002875$ hartree, or 0.0782 eV, as \eqref{lambda} requires. The $2s$ node lies at 0.832 bohr. The integrand of \eqref{sign} has a positive part of 0.002879 hartree and a negative part of $-4.2\times10^{-6}$ hartree. In this eight-function basis $P_1P_2$ therefore does not satisfy the single-sign-change assumption strictly, though the exception is far too small to cancel the integral. It is an artefact of the small basis: with 18 to 32 even-tempered Gaussian functions the negative part is at most a few times $10^{-8}$ hartree in magnitude, the node stays at 0.832 bohr, and $\lambda=-R^0(12,22)=-0.002864$ hartree, or 0.0779 eV in magnitude, so the last two digits of 0.002875 depend on the basis.

The elements in \eqref{sin2} are $f_{11}=-2.1617$ and $f_{22}=0.0380$ hartree. At $30^\circ$ the energy rises by $(0.0380+2.1617)/4=0.5499$ hartree, in agreement with direct evaluation of \eqref{ELi}. In larger bases these values become $f_{11}=-2.1622$, $f_{22}=0.0377$ and a rise of 0.5500 hartree. Rotating the spin-up functions alone changes the energy by no more than rounding error.

Dropping $\lambda$ and solving again gives $R^0(12,22)=0.002604$ hartree and, from \eqref{overlap},
\begin{equation*}
S=\frac{0.002604}{2(-2.47747+0.19628)}=-0.000571 .
\end{equation*}
After orthogonalization the energy is 0.80 microhartree above the constrained solution in the same basis. In larger bases these three numbers become 0.002593 hartree, $-0.000568$ and 0.79 microhartree. The numerical penalty is small for Li, but the equations without $\lambda$ make \eqref{ELi} stationary only under normalization, without the orthogonality that \eqref{ELi} needs in order to be the energy of the determinant. They are not the stationarity conditions \eqref{LiHF} for orthonormal functions.

The numerical check also covers $l=1$, using $Z=20$ and the model functions $r^2e^{-8r}$ and $r^2e^{-3r}$, normalized and symmetrically orthonormalized. An explicit spin-orbital sum confirms \eqref{Erho} and its invariance for $p^6p^6$. With one electron removed from the second shell, the energy changes by 0.533 hartree at $30^\circ$ and by 7.955 hartree at $-30^\circ$; these model functions are not stationary, so the size depends on the sense of rotation. With the Li functions, the $1s2s$ triplet energy is unchanged at that angle, whereas the singlet energy changes by 0.339 hartree at $30^\circ$ and by 0.547 hartree at $-30^\circ$, both functions being taken positive near the nucleus.

\section*{Calculated quantities}
\begin{verbatim}
Slater exponents: 0.40 to 10.74 1/bohr, ratio 1.6, count 8
Be energy, Slater basis: -14.572949 hartree
Be energy, Gaussian basis: -14.572999 hartree
Be eps11, eps22 canonical: -4.732764, -0.309311 hartree
Be I1 at 0 and 30 deg: -7.942084, -6.523453 hartree
Be I2 at 0 and 30 deg: -1.588790, -3.007421 hartree
Be F11 at 0 and 30 deg: 2.272969, 1.748955 hartree
Be F22 at 0 and 30 deg: 0.343128, 0.444648 hartree
Be F12 at 0 and 30 deg: 0.480850, 0.692097 hartree
Be G12 at 0 and 30 deg: 0.025350, 0.236597 hartree
Be energy after 30 deg: -14.572949 hartree
Be energy change: 1.2e-14 hartree
Be eps11, eps22 after 30 deg: -3.626901, -1.415174 hartree
Be eps12 after 30 deg: 1.915411 hartree
Be angle that removes eps12: -30.0000 deg
Be |eps12| after removal: 1.1e-15 hartree
Li energy, Slater basis: -7.432687 hartree
Li energy, Gaussian basis: -7.432721 hartree
Li eps11, eps22: -2.477464, -0.196287 hartree
Li eps12, eps21: -0.001438, -0.002875 hartree
Li lambda from varying 1s, 2s: -0.002875, -0.002875 hartree
Li R0(1s2s,2s2s): 0.002875 hartree = 0.0782 eV
Li 2s node radius: 0.832 bohr
Li integrand, positive part: 0.002879 hartree
Li integrand, negative part: -4.2e-06 hartree
Li f11, f22: -2.161676, 0.037958 hartree
Li energy rise at 1 deg: 0.000670 hartree
Li energy rise at 10 deg: 0.066327 hartree
Li energy rise at 30 deg: 0.549909 hartree
Li energy rise at 90 deg: 2.199634 hartree
Li change, only spin-up rotated 30 deg: 6.2e-15 hartree
1s2s triplet change at 30 deg: 8.9e-16 hartree
1s2s singlet change at 30 deg: 0.338560 hartree
Li eps1, eps2 with lambda dropped: -2.477472, -0.196280 hartree
Li R0(12,22) with lambda dropped: 0.002604 hartree
Li overlap with lambda dropped: -0.000571
Li energy penalty after orthogonalizing: 0.795 microhartree
p6 p6 model energy: -305.383852 hartree
p6 p6 model change at 30 deg: 5.7e-14 hartree
p6 p5 model change at 30 deg: 0.533459 hartree
\end{verbatim}
